# Holding a d-orbital occupation with the maximum-overlap method: a numerical check

```python
"""Maximum-overlap method (MOM) for a chosen d occupation in a small UHF model.

Result under test: filling the orbitals with the largest weights
p_j = sum_i (C_old^T S C_new)_ij^2 maximizes the projector overlap, and the
damped iteration near a stationary state is theta' = (1 - lam G^-1 A) theta.
theta : occupied-virtual rotation angles      lam : density damping factor
G     : virtual minus occupied orbital energy  A  : half the energy Hessian
Model : d orbitals (first nonbonding 'a', last sigma-antibonding 'b') and one
ligand orbital L (last index); Kanamori U, U-2J, J on the d shell.
Three electrons, two spin-up and one spin-down. Energies in eV.
"""
from itertools import combinations
import numpy as np
from scipy.linalg import expm, eigh
from scipy.optimize import root
from scipy.constants import k as k_boltzmann, e as e_charge

NOCC = (2, 1)


class Model:
    def __init__(self, d_levels, d_couplings, lig_level, U, J, V=0.0, UL=0.0):
        nd = len(d_levels)
        n = nd + 1
        self.n = n
        self.h = np.zeros((n, n))
        # V and UL are compensated for the reference occupation L2 d1
        self.h[range(nd), range(nd)] = np.array(d_levels) - 2 * V
        self.h[nd, nd] = lig_level - V - UL
        self.h[:nd, nd] = self.h[nd, :nd] = d_couplings
        g = np.zeros((n, n, n, n))  # g[p,q,r,s] = (pq|rs), charge-cloud order
        for p in range(nd):
            g[p, p, p, p] = U
            g[p, p, nd, nd] = g[nd, nd, p, p] = V
            for q in range(nd):
                if p != q:
                    g[p, p, q, q] = U - 2 * J
                    g[p, q, p, q] = g[p, q, q, p] = J
        g[nd, nd, nd, nd] = UL
        self.g = g
        self.coul = g.reshape(n * n, n * n)
        self.exch = g.transpose(0, 2, 1, 3).reshape(n * n, n * n)

    def fock(self, P):
        n = self.n
        hartree = (self.coul @ (P[0] + P[1]).ravel()).reshape(n, n)
        return [self.h + hartree - (self.exch @ p.ravel()).reshape(n, n)
                for p in P]

    def energy(self, P):
        F = self.fock(P)
        return 0.5 * sum(np.sum(P[s] * (self.h + F[s])) for s in (0, 1))


def overlap_weights(C_old, C_new, S=None):
    O = C_old.T @ C_new if S is None else C_old.T @ S @ C_new
    return np.sum(O**2, axis=0)


def mom_select(C_old, C_new, S=None):
    p = overlap_weights(C_old, C_new, S)
    return np.sort(np.argsort(-p)[:C_old.shape[1]])


def densities(orbs):
    return [C[:, :n] @ C[:, :n].T for C, n in zip(orbs, NOCC)]


def diagonalize_and_fill(F, occupied, rule):
    """Return full orbital sets and energies, filled orbitals placed first."""
    orbs, levels = [], []
    for s in (0, 1):
        e, C = np.linalg.eigh(F[s])
        if rule == "aufbau":
            pick = np.arange(NOCC[s])
        else:
            pick = mom_select(occupied[s], C)
        order = list(pick) + [j for j in range(len(e)) if j not in pick]
        orbs.append(C[:, order])
        levels.append(e[order])
    return orbs, levels


def scf(model, start, rule, damping, max_steps=3000):
    orbs = start
    P = densities(start)
    converged = False
    for step in range(1, max_steps + 1):
        occ = [C[:, :n] for C, n in zip(orbs, NOCC)]
        orbs, levels = diagonalize_and_fill(model.fock(P), occ, rule)
        P_new = densities(orbs)
        change = max(np.abs(P_new[s] - P[s]).max() for s in (0, 1))
        if change < 1e-11:
            converged = True
            break
        P = [P[s] + damping * (P_new[s] - P[s]) for s in (0, 1)]
    return dict(orbs=orbs, levels=levels, P=P_new, E=model.energy(P_new),
                steps=step, converged=converged)


def ground_state(model):
    C = np.linalg.eigh(model.h)[1]
    result = scf(model, [C, C], "aufbau", 0.3)
    assert result["converged"]
    return result


def promoted_start(model, ground):
    """Move the upper spin-up electron to the virtual orbital richest in b."""
    C = ground["orbs"][0].copy()
    b = model.n - 2
    target = NOCC[0] + int(np.argmax(C[b, NOCC[0]:]**2))
    C[:, [1, target]] = C[:, [target, 1]]
    return [C, ground["orbs"][1].copy()]


def rotate(orbs, theta):
    out, k = [], 0
    for C, n in zip(orbs, NOCC):
        nv = len(C) - n
        t = np.asarray(theta[k:k + nv * n]).reshape(nv, n)
        k += nv * n
        X = np.zeros_like(C)
        X[n:, :n] = t
        X[:n, n:] = -t.T
        out.append(C @ expm(X))
    return out


def rotation_count(model):
    return sum(n * (model.n - n) for n in NOCC)


def vo_blocks(matrices, orbs):
    return np.concatenate([(C[:, n:].T @ M @ C[:, :n]).ravel()
                           for M, C, n in zip(matrices, orbs, NOCC)])


def root_search(model, start):
    """Find a stationary state from F_vi = 0, without any filling rule."""
    def residual(theta):
        C = rotate(start, theta)
        return vo_blocks(model.fock(densities(C)), C)
    sol = root(residual, np.zeros(rotation_count(model)), tol=1e-12)
    assert np.abs(residual(sol.x)).max() < 1e-8
    C = rotate(start, sol.x)
    P = densities(C)
    occ = [c[:, :n] for c, n in zip(C, NOCC)]
    orbs, levels = diagonalize_and_fill(model.fock(P), occ, "mom")
    return dict(orbs=orbs, levels=levels, P=P, E=model.energy(P))


def level_gaps(state):
    return np.concatenate([(e[n:, None] - e[None, :n]).ravel()
                           for e, n in zip(state["levels"], NOCC)])


def energy_gradient_and_half_hessian(model, state, d=1e-3):
    m = rotation_count(model)
    unit = np.eye(m) * d

    def E(theta):
        return model.energy(densities(rotate(state["orbs"], theta)))
    grad = np.array([(E(u) - E(-u)) / (2 * d) for u in unit])
    A = np.zeros((m, m))
    for i in range(m):
        for j in range(m):
            u, v = unit[i], unit[j]
            A[i, j] = (E(u + v) - E(u - v) - E(v - u) + E(-u - v)) / (8 * d * d)
    return grad, A


def map_jacobian(model, state, d=1e-4):
    """Differentiate one undamped MOM iteration numerically."""
    m = rotation_count(model)
    occ = [C[:, :n] for C, n in zip(state["orbs"], NOCC)]

    def image(theta):
        P = densities(rotate(state["orbs"], theta))
        new = diagonalize_and_fill(model.fock(P), occ, "mom")[0]
        return vo_blocks(densities(new), state["orbs"])
    return np.array([(image(u) - image(-u)) / (2 * d)
                     for u in np.eye(m) * d]).T


# ---- selection rule against brute force, nonorthogonal basis ---------------
rng = np.random.default_rng(4)
trials, det_differs = 200, 0
for _ in range(trials):
    B = rng.normal(size=(6, 6))
    S = B @ B.T + np.eye(6)
    w, Q = eigh(S)
    S_inv_half = Q @ np.diag(w**-0.5) @ Q.T
    C1 = S_inv_half @ np.linalg.qr(rng.normal(size=(6, 6)))[0][:, :3]
    C2 = S_inv_half @ np.linalg.qr(rng.normal(size=(6, 6)))[0]
    subsets = list(combinations(range(6), 3))
    P1 = C1 @ C1.T
    score = [np.trace(P1 @ S @ C2[:, s] @ C2[:, s].T @ S)
             for s in map(list, subsets)]
    dets = [abs(np.linalg.det(C1.T @ S @ C2[:, list(s)])) for s in subsets]
    chosen = tuple(int(j) for j in mom_select(C1, C2, S))
    assert chosen == subsets[int(np.argmax(score))]
    det_differs += chosen != subsets[int(np.argmax(dets))]
assert det_differs > 0

# ---- analytic limit: one d electron, no ligand mixing ----------------------
U, J = 3.0, 0.5
split0 = 2.2
bare = Model([0.0, split0], [0.0, 0.0], -4.0, U, J)
unit_orbs = np.eye(3)
bare_start = [unit_orbs[:, [2, 1, 0]], unit_orbs[:, [2, 0, 1]]]
bare_state = scf(bare, bare_start, "mom", 0.2)
assert bare_state["converged"]
bare_G = level_gaps(bare_state)
bare_A = energy_gradient_and_half_hessian(bare, bare_state)[1]
i_soft = int(np.argmin(bare_G))
assert abs(bare_G[i_soft] - (U - 3 * J - split0)) < 1e-9
assert abs(bare_A[i_soft, i_soft] + split0) < 1e-4

# ---- main example -----------------------------------------------------------
eps_b, eps_L, t_b, t_a = 1.5, -4.0, -2.0, -0.3
lam = 0.2
model = Model([0.0, eps_b], [t_a, t_b], eps_L, U, J)
ground = ground_state(model)
start = promoted_start(model, ground)
first_F = model.fock(densities(start))[0]
first_e, first_C = np.linalg.eigh(first_F)
first_p = overlap_weights(start[0][:, :2], first_C)

collapsed = scf(model, start, "aufbau", lam)
held = scf(model, start, "mom", lam)
assert collapsed["converged"] and held["converged"]
assert abs(collapsed["E"] - ground["E"]) < 1e-8
excitation = held["E"] - ground["E"]
assert excitation > 1.0
assert held["P"][0][1, 1] > 0.9 and held["P"][0][0, 0] < 0.1
assert collapsed["P"][0][0, 0] > 0.9
G = level_gaps(held)
assert G.min() < 0  # the held state breaks aufbau order
by_root = root_search(model, start)
assert abs(by_root["E"] - held["E"]) < 1e-8

grad, A = energy_gradient_and_half_hessian(model, held)
assert np.abs(grad).max() < 1e-4  # central-difference error of order d^2
predicted = np.eye(len(G)) - A / G[:, None]
measured = map_jacobian(model, held)
jacobian_error = np.abs(predicted - measured).max()
assert jacobian_error < 2e-4
r = np.linalg.eigvals(A / G[:, None])
assert r.real.min() > 0
lam_limit = float(np.min(2 * r.real / np.abs(r)**2))
assert lam < lam_limit < 1

nudged = rotate(held["orbs"], np.full(len(G), 1e-3))
below = scf(model, nudged, "mom", 0.85 * lam_limit)
above = scf(model, nudged, "mom", 1.15 * lam_limit)
undamped = scf(model, start, "mom", 1.0)


def reached_target(run):
    return bool(run["converged"] and abs(run["E"] - held["E"]) < 1e-7)


assert reached_target(below)
assert not reached_target(above)
assert not reached_target(undamped)

# ground state: aufbau order and a true minimum
ground_A = energy_gradient_and_half_hessian(model, ground)[1]
assert level_gaps(ground).min() > 0 and np.linalg.eigvalsh(ground_A).min() > 0

# ---- larger U: aufbau order returns, yet the saddle repels ------------------
U_big = 5.0
model_big = Model([0.0, eps_b], [t_a, t_b], eps_L, U_big, J)
ground_big = ground_state(model_big)
start_big = promoted_start(model_big, ground_big)
saddle = root_search(model_big, start_big)
G_big = level_gaps(saddle)
A_big = energy_gradient_and_half_hessian(model_big, saddle)[1]
r_big = np.linalg.eigvals(A_big / G_big[:, None])
assert G_big.min() > 0 and saddle["E"] - ground_big["E"] > 1.0
n_neg = int(np.sum(np.linalg.eigvalsh(A_big) < 0))
assert n_neg >= 1 and n_neg == int(np.sum(r_big.real < 0))
growth = float(1 - lam * r_big.real.min())
nudged_big = rotate(saddle["orbs"], np.full(len(G_big), 1e-3))
drift_mom = scf(model_big, nudged_big, "mom", lam)
drift_auf = scf(model_big, nudged_big, "aufbau", lam)
for run in (drift_mom, drift_auf):
    assert run["converged"] and abs(run["E"] - ground_big["E"]) < 1e-7

# ---- full diagonalization of the model in Fock space ------------------------
n = model.n
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(mode):
    op = np.eye(1)
    for m in range(2 * n):
        factor = parity if m < mode else lower if m == mode else np.eye(2)
        op = np.kron(op, factor)
    return op


ann = [[annihilator(s * n + p) for p in range(n)] for s in (0, 1)]
H = np.zeros((4**n, 4**n))
for s in (0, 1):
    for p in range(n):
        for q in range(n):
            H += model.h[p, q] * ann[s][p].T @ ann[s][q]
for p, q, u, v in np.argwhere(model.g != 0):
    for s in (0, 1):
        for z in (0, 1):
            H += 0.5 * model.g[p, q, u, v] * (
                ann[s][p].T @ ann[z][u].T @ ann[z][v] @ ann[s][q])
numbers = [np.diag(sum(x.T @ x for x in ann[s])) for s in (0, 1)]
sector = np.where((np.round(numbers[0]) == 2) & (np.round(numbers[1]) == 1))[0]
E_full, Psi = np.linalg.eigh(H[np.ix_(sector, sector)])
S_plus = sum(ann[0][p].T @ ann[1][p] for p in range(n))
S_squared = S_plus.T @ S_plus + 0.75 * np.eye(4**n)  # valid for Ms = 1/2


def determinant(state):
    vec = np.zeros(4**n)
    vec[0] = 1.0
    for s in (0, 1):
        for i in range(NOCC[s]):
            c = state["orbs"][s][:, i]
            vec = sum(c[p] * ann[s][p].T for p in range(n)) @ vec
    return vec


det_ground, det_held = determinant(ground), determinant(held)
assert abs(det_ground @ H @ det_ground - ground["E"]) < 1e-8
assert abs(det_held @ H @ det_held - held["E"]) < 1e-8
weights = (Psi.T @ det_held[sector])**2
k_state = int(np.argmax(weights))
assert k_state == 1 and weights[k_state] > 0.9
exact_gap = E_full[k_state] - E_full[0]
s2_held = det_held @ S_squared @ det_held
det_overlap = abs(det_ground @ det_held)

# ---- size of neglected effects ----------------------------------------------
V_dL, U_L = 1.0, 4.0
extra_levels = [0.2, 0.3]
variants = [
    Model([0.0, eps_b], [t_a, t_b], eps_L, U, J, V_dL, U_L),
    Model([0.0] + extra_levels + [eps_b], [t_a, -0.2, -0.1, t_b],
          eps_L, U, J)]
variant_results = []
for other in variants:
    g0 = ground_state(other)
    ex = scf(other, promoted_start(other, g0), "mom", lam)
    assert ex["converged"] and ex["P"][0][other.n - 2, other.n - 2] > 0.9
    assert level_gaps(ex).min() < 0
    variant_results.append((ex["E"] - g0["E"], level_gaps(ex).min()))
zeta = 0.02                       # rough 3d spin-orbit constant, eV
so_shift = zeta**2 / excitation   # xy and x2-y2 couple with strength zeta
bond, stiffness = 0.205, 900.0    # rough nm and eV/nm2 per bond
# All six bonds are stretched equally here. The splitting acts only on the
# four in-plane bonds, so independent bonds would relax further.
force = 5 * excitation / bond     # initial slope of a bond length^-5 field, held constant
relaxation = force**2 / (2 * 6 * stiffness)
temperature = 400.0
kT = k_boltzmann * temperature / e_charge
boltzmann = np.exp(-excitation / kT)


def fmt(values, digits=4):
    return " ".join(f"{float(x):.{digits}f}" for x in values)


print(f"U, J, U-3J (eV): {fmt([U, J, U - 3 * J], 2)}")
print(f"levels a, b, L (eV): {fmt([0.0, eps_b, eps_L], 2)}")
print(f"couplings a-L, b-L (eV): {fmt([t_a, t_b], 2)}")
print(f"damping lambda: {lam:.2f}")
print(f"selection trials; max-determinant choice differs: {trials}; {det_differs}")
print(f"no-mixing limit: splitting, G, A (eV): "
      f"{fmt([split0, bare_G[i_soft], bare_A[i_soft, i_soft]])}")
print(f"first-step spin-up levels (eV): {fmt(first_e)}")
print(f"first-step overlap weights p_j: {fmt(first_p)}")
print(f"ground energy (eV): {ground['E']:.6f}")
print(f"aufbau end energy (eV), steps: {collapsed['E']:.6f}, {collapsed['steps']}")
print(f"MOM end energy (eV), steps: {held['E']:.6f}, {held['steps']}")
print(f"root-search energy (eV): {by_root['E']:.6f}")
print(f"MOM excitation energy (eV): {excitation:.4f}")
for name, run in (("aufbau", collapsed), ("MOM", held)):
    print(f"{name} spin-up populations a, b, L: {fmt(np.diag(run['P'][0]))}")
    print(f"{name} spin-down populations a, b, L: {fmt(np.diag(run['P'][1]))}")
print(f"MOM spin-up filled levels (eV): {fmt(held['levels'][0][:2])}")
print(f"MOM spin-up empty level (eV): {fmt(held['levels'][0][2:])}")
print(f"MOM smallest G (eV): {G.min():.4f}")
print(f"MOM eigenvalues of A (eV): {fmt(np.linalg.eigvalsh(A))}")
print(f"MOM eigenvalues of G^-1 A: {fmt(np.sort(r.real))}")
print(f"largest Jacobian error: {jacobian_error:.1e}")
print(f"damping limit: {lam_limit:.4f}")
print(f"target reached at 0.85, 1.15 of limit: "
      f"{reached_target(below)}, {reached_target(above)}")
print(f"undamped MOM: converged {undamped['converged']}, "
      f"energy above ground (eV) {undamped['E'] - ground['E']:.4f}")
print(f"large U, U-3J (eV): {fmt([U_big, U_big - 3 * J], 2)}")
print(f"large U: saddle above ground (eV): {saddle['E'] - ground_big['E']:.4f}")
print(f"large U: smallest G, lowest A (eV): "
      f"{fmt([G_big.min(), np.linalg.eigvalsh(A_big).min()])}")
print(f"large U: error growth factor per step: {growth:.4f}")
print(f"large U: MOM end above ground (eV), steps: "
      f"{abs(drift_mom['E'] - ground_big['E']):.1e}, {drift_mom['steps']}")
print(f"full diagonalization: ground, excited (eV): "
      f"{fmt([E_full[0], E_full[k_state]])}")
print(f"full diagonalization: excitation (eV): {exact_gap:.4f}")
print(f"MOM minus full excitation (meV): {1000 * (excitation - exact_gap):.2f}")
print(f"weight of MOM determinant in full state: {weights[k_state]:.5f}")
print(f"MOM <S^2> (doublet 0.75): {s2_held:.5f}")
print(f"overlap of MOM and ground determinants: {det_overlap:.5f}")
print(f"added repulsions d-L, L-L (eV): {fmt([V_dL, U_L], 1)}")
print(f"  excitation, smallest G (eV): {fmt(variant_results[0])}")
print(f"two added d levels (eV): {fmt(extra_levels, 1)}")
print(f"  excitation, smallest G (eV): {fmt(variant_results[1])}")
print(f"spin-orbit constant, shift from a-b coupling alone (meV): {1000*zeta:.0f}, {1000*so_shift:.2f}")
print(f"bond (nm), stiffness (eV/nm2): {bond:.3f}, {stiffness:.0f}")
print(f"relaxation energy, equal stretch at constant force (eV): {relaxation:.3f}")
print(f"temperature (K), kT (eV): {temperature:.0f}, {kT:.4f}")
print(f"thermal factor exp(-E/kT): {boltzmann:.1e}")
print("all assertions hold")
```

Running it gives:

```
U, J, U-3J (eV): 3.00 0.50 1.50
levels a, b, L (eV): 0.00 1.50 -4.00
couplings a-L, b-L (eV): -0.30 -2.00
damping lambda: 0.20
selection trials; max-determinant choice differs: 200; 40
no-mixing limit: splitting, G, A (eV): 2.2000 -0.7000 -2.2000
first-step spin-up levels (eV): -4.6487 1.6271 2.3136
first-step overlap weights p_j: 0.9999 0.0001 1.0000
ground energy (eV): -9.034547
aufbau end energy (eV), steps: -9.034547, 161
MOM end energy (eV), steps: -6.970337, 97
root-search energy (eV): -6.970337
MOM excitation energy (eV): 2.0642
aufbau spin-up populations a, b, L: 0.9983 0.0656 0.9361
aufbau spin-down populations a, b, L: 0.0016 0.0562 0.9422
MOM spin-up populations a, b, L: 0.0039 0.9973 0.9988
MOM spin-down populations a, b, L: 0.0019 0.0473 0.9508
MOM spin-up filled levels (eV): -4.6512 2.2886
MOM spin-up empty level (eV): 1.6102
MOM smallest G (eV): -0.6784
MOM eigenvalues of A (eV): -2.0658 6.1338 6.4898 9.4112
MOM eigenvalues of G^-1 A: 0.9933 0.9959 1.0044 2.9764
largest Jacobian error: 3.8e-06
damping limit: 0.6720
target reached at 0.85, 1.15 of limit: True, False
undamped MOM: converged False, energy above ground (eV) 1.8240
large U, U-3J (eV): 5.00 3.50
large U: saddle above ground (eV): 1.9448
large U: smallest G, lowest A (eV): 1.3354 -1.9458
large U: error growth factor per step: 1.2835
large U: MOM end above ground (eV), steps: 1.8e-15, 345
full diagonalization: ground, excited (eV): -9.0377 -6.9725
full diagonalization: excitation (eV): 2.0652
MOM minus full excitation (meV): -0.99
weight of MOM determinant in full state: 0.99962
MOM <S^2> (doublet 0.75): 0.75000
overlap of MOM and ground determinants: 0.00035
added repulsions d-L, L-L (eV): 1.0 4.0
  excitation, smallest G (eV): 2.1333 -0.6729
two added d levels (eV): 0.2 0.3
  excitation, smallest G (eV): 2.0665 -0.6811
spin-orbit constant, shift from a-b coupling alone (meV): 20, 0.19
bond (nm), stiffness (eV/nm2): 0.205, 900
relaxation energy, equal stretch at constant force (eV): 0.235
temperature (K), kT (eV): 400, 0.0345
thermal factor exp(-E/kT): 9.8e-27
all assertions hold
```
